# Where does exp(−πλ) come from for a Dirac particle in a constant electric field?

I model gapped graphene on boron nitride by the two-dimensional Dirac Hamiltonian

$$H=v(\Pi\,\sigma_x+p_y\sigma_y)+\Delta\,\sigma_z ,$$

with an assumed velocity $v$ and half-gap $\Delta$. Here $\Pi$ is the kinetic momentum along a uniform lateral field $E$. Squaring the equation leads me to parabolic-cylinder functions of complex order. Which solution should I pick, and how does the probability of ending in the upper band follow from it? Can it be checked without these functions? And what changes for a Klein–Gordon particle?

---

## Answer

With $F=e|E|$ the force on the carrier, the transition is governed by

$$\lambda=\frac{\Delta^2+v^2p_y^2}{\hbar vF}.$$

The amplitude $\beta$ for changing the sign of the frequency and the amplitude $\alpha$ for keeping it obey

$$|\beta|^2=e^{-\pi\lambda},\qquad |\alpha|^2=\begin{cases}1-|\beta|^2 & \text{Dirac,}\\ 1+|\beta|^2 & \text{Klein–Gordon.}\end{cases}$$

The first derivation below uses the connection formula of the parabolic-cylinder functions. The second uses a transform to a first-order equation and a conservation law.

### Equations and conventions

Take charge $q$ and the gauge $A_x=-Et$, with the $x$ axis oriented so that $qE=F>0$. The canonical momenta $p_x,p_y$ are conserved, and $\Pi=p_x+Ft$.

The operator $vp_y\sigma_y+\Delta\sigma_z$ anticommutes with $\sigma_x$ and squares to $\varepsilon^2=\Delta^2+v^2p_y^2$. A constant unitary transformation therefore brings $H$ to $v\Pi\sigma_z+\varepsilon\sigma_x$. In the dimensionless time $\tau=\sqrt{vF/\hbar}\,(t+p_x/F)$, the spinor components $a,b$ satisfy

$$ia'=\tau a+\sqrt\lambda\,b,\qquad ib'=\sqrt\lambda\,a-\tau b. \tag{1}$$

In three dimensions the transverse and mass terms likewise anticommute with the longitudinal term. This gives two copies of (1), with $\lambda=(m^2+p_\perp^2)/(e|E|)$ in units $\hbar=c=1$.

Differentiating (1) and eliminating one component gives

$$u''+(\tau^2+\lambda+is)\,u=0, \tag{2}$$

with $s=+1$ for $u=a$ and $s=-1$ for $u=b$. The Klein–Gordon equation $(\hbar^2\partial_t^2+v^2\Pi^2+\varepsilon^2)\phi=0$ is the case $s=0$.

**Dirac amplitudes.** The instantaneous eigenvalues in (1) are $\pm\omega$, with $\omega=\sqrt{\tau^2+\lambda}$. The spinor $(1,0)$ is the lower state as $\tau\to-\infty$ and the upper state as $\tau\to+\infty$. Start with $|a|\to1$, $b\to0$. Then $|\beta|$ and $|\alpha|$ are the final values of $|a|$ and $|b|$.

**Klein–Gordon amplitudes.** At large $|\tau|$ the normalized waves of positive and negative frequency are $\phi_\pm=(2\omega)^{-1/2}\exp(\mp i\int\omega\,d\tau)$. Start with $\phi_-$ and write the final solution as $\alpha\phi_-+\beta\phi_+$.

The leading term of $\int\omega\,d\tau$ is $\tau|\tau|/2$. For both equations, then, a wave containing $e^{-i\tau^2/2}$ has negative frequency in the past and positive frequency in the future.

### Route 1: parabolic-cylinder functions

Put $z=(1+i)\tau$, so that $z^2=2i\tau^2$. Equation (2) becomes Weber's equation,

$$\frac{d^2u}{dz^2}+\left(\nu+\frac12-\frac{z^2}{4}\right)u=0,\qquad \nu=\frac{s-1}{2}-\frac{i\lambda}{2}.$$

It is solved by $D_\nu(\pm z)$ and $D_{-\nu-1}(\pm iz)$, with these orders:

| Function | $\nu$ | $-\nu-1$ |
|---|---|---|
| $a$ | $-i\lambda/2$ | $i\lambda/2-1$ |
| $b$ | $-i\lambda/2-1$ | $i\lambda/2$ |
| $\phi$ | $-i\lambda/2-1/2$ | $i\lambda/2-1/2$ |

We use three standard properties. The first is the recurrence $dD_\nu/dz=-\tfrac z2D_\nu+\nu D_{\nu-1}$. The second is the asymptotic form $D_\nu(z)\sim z^\nu e^{-z^2/4}$ for $|\arg z|<3\pi/4$. The third is the connection formula

$$D_\nu(-z)=e^{-i\pi\nu}D_\nu(z)+\frac{\sqrt{2\pi}}{\Gamma(-\nu)}\,e^{-i\pi(\nu+1)/2}\,D_{-\nu-1}(-iz). \tag{3}$$

For $\tau\to+\infty$ we have $\arg z=\pi/4$ and $\arg(-iz)=-\pi/4$, so the asymptotic form applies to both functions on the right:

$$|D_\nu(z)|\sim e^{\pi\lambda/8}(\sqrt2\,\tau)^{\operatorname{Re}\nu},\qquad |D_{-\nu-1}(-iz)|\sim e^{\pi\lambda/8}(\sqrt2\,\tau)^{-\operatorname{Re}\nu-1}. \tag{4}$$

The first oscillates as $e^{-i\tau^2/2}$ and the second as $e^{+i\tau^2/2}$. For $\tau\to-\infty$ we have $\arg(-z)=\pi/4$, so $D_\nu(-z)$ takes the first form, with $|\tau|$ in place of $\tau$. It is therefore the solution with negative frequency in the past.

Since $\operatorname{Im}\nu=-\lambda/2$ in all three cases, the two exponential factors in (3) have moduli $e^{-\pi\lambda/2}$ and $e^{-\pi\lambda/4}$.

**Dirac.** Choose $a$ with unit initial modulus, and obtain $b=(ia'-\tau a)/\sqrt\lambda$ from the recurrence:

$$a=e^{-\pi\lambda/8}D_{-i\lambda/2}(-z),\qquad b=-\frac{1+i}{2}\sqrt\lambda\;e^{-\pi\lambda/8}D_{-i\lambda/2-1}(-z).$$

In the past $b$ falls as $1/|\tau|$, as required. In the future, (4) shows that the first term of (3) survives in $a$ and the second in $b$, while the other terms fall as $1/\tau$. With $|\Gamma(1+iy)|^2=\pi y/\sinh\pi y$,

$$|\beta|^2=e^{-\pi\lambda},\qquad |\alpha|^2=\frac{\lambda}{2}\,\frac{2\pi e^{-\pi\lambda/2}}{|\Gamma(1+i\lambda/2)|^2}=2e^{-\pi\lambda/2}\sinh\frac{\pi\lambda}{2}=1-e^{-\pi\lambda}.$$

**Klein–Gordon.** The solution with initial modulus $(2|\tau|)^{-1/2}$ is

$$\phi=2^{-1/4}e^{-\pi\lambda/8}D_{-1/2-i\lambda/2}(-z).$$

Now $\operatorname{Re}\nu=-1/2$, so the two moduli in (4) are equal, and $|\beta|$ and $|\alpha|$ are the moduli of the two coefficients in (3). With $|\Gamma(\tfrac12+iy)|^2=\pi/\cosh\pi y$,

$$|\beta|^2=e^{-\pi\lambda},\qquad |\alpha|^2=\frac{2\pi e^{-\pi\lambda/2}}{|\Gamma(\frac12+\frac{i\lambda}{2})|^2}=2e^{-\pi\lambda/2}\cosh\frac{\pi\lambda}{2}=1+e^{-\pi\lambda}.$$

### Route 2: a first-order equation and a conservation law

Return to (2) and write its solution as

$$u(\tau)=\int_C f(k)\,K\,dk,\qquad K=e^{-i\tau^2/2}\,e^{i(k-\tau)^2}.$$

The contour $C$ runs from infinity in the direction $-e^{i\pi/4}$ to infinity in the direction $e^{i\pi/4}$. At both ends $K$ decays as a Gaussian. Differentiation gives

$$(\partial_\tau^2+\tau^2)K=(i+2ik\,\partial_k)K.$$

After an integration by parts, (2) is satisfied if

$$2ik\,\frac{df}{dk}=\big[\lambda+i(s-1)\big]f,\qquad\text{so}\qquad f=k^\kappa,\quad \kappa=\frac{s-1}{2}-\frac{i\lambda}{2}.$$

Cut the $k$ plane along the ray in the direction $-e^{i\pi/4}$, taking $-3\pi/4<\arg k<5\pi/4$. Let $C$ pass to the left of the cut and of the origin.

**The past.** For $\tau<0$, Cauchy's theorem moves $C$ onto the line $k=\tau+e^{i\pi/4}r$, with $r$ real, without meeting the cut. On this line $e^{i(k-\tau)^2}=e^{-r^2}$. As $\tau\to-\infty$, Laplace's method replaces $k^\kappa$ by its value at $k=\tau$, where $\arg k=\pi$:

$$u\sim\sqrt\pi\,e^{i\pi/4}\;e^{i\pi\kappa}\,|\tau|^\kappa e^{-i\tau^2/2}. \tag{5}$$

This is a wave of negative frequency, so the chosen contour meets the initial condition.

**The future.** For $\tau>0$ the same line lies to the right of the cut and crosses the real axis at $\arg k=0$. Moving $C$ onto it leaves a loop around the cut, which contributes

$$e^{i\tau^2/2}\int_{\rm loop}k^\kappa e^{ik^2-2ik\tau}\,dk .$$

Along the cut, $|e^{-2ik\tau}|=e^{-\sqrt2\,\tau|k|}$. The substitution $k=\xi/\tau$ extracts a factor $\tau^{-\kappa-1}$ and leaves an integral that tends to a constant $B$. Hence

$$u\sim\sqrt\pi\,e^{i\pi/4}\,\tau^\kappa e^{-i\tau^2/2}+B\,\tau^{-\kappa-1}e^{i\tau^2/2}. \tag{6}$$

The first term of (6) has positive frequency. It differs from (5) by the factor $e^{-i\pi\kappa}$, which comes from continuing $k^\kappa$ halfway around its branch point. Its squared modulus does not depend on $s$:

$$|e^{-i\pi\kappa}|^2=e^{-\pi\lambda}.$$

**Dirac.** For $u=a$, $\operatorname{Re}\kappa=0$. The identity $(i\partial_\tau-\tau)K=-i\partial_kK$ gives

$$b=\frac{i\kappa}{\sqrt\lambda}\int_C k^{\kappa-1}K\,dk,$$

which falls as $1/|\tau|$ in the past. The second term of (6) falls as $1/\tau$ in the future. The ratio of the final to the initial $|a|^2$ is therefore $|\beta|^2=e^{-\pi\lambda}$. The matrix in (1) is Hermitian, so $|a|^2+|b|^2$ is conserved, and

$$|\alpha|^2=1-|\beta|^2.$$

**Klein–Gordon.** Here $\operatorname{Re}\kappa=-1/2$. Both terms of (6) fall as $\tau^{-1/2}$, and they are proportional to $\phi_+$ and $\phi_-$ respectively. Comparison with (5) again gives $|\beta|^2=e^{-\pi\lambda}$.

For $s=0$ the coefficient in (2) is real, so $J=i(\phi^*\phi'-\phi\,\phi^{*\prime})$ is conserved. It equals $\pm1$ for $\phi_\pm$, and the cross terms cancel in a superposition. Equating the initial and final values gives $-1=|\beta|^2-|\alpha|^2$, or

$$|\alpha|^2=1+|\beta|^2.$$

The two signs thus reflect a positive conserved norm for the Dirac equation and an indefinite one for the Klein–Gordon equation.

### What each route assumes

**Both routes** take the field as prescribed, uniform and constant for all time. They use the linear wave equation at all momenta, with no scattering or interaction between carriers, and define the initial and final states at $\tau\to\mp\infty$. Neither expands in $\lambda$, so the result holds for every $\lambda>0$.

**Route 1** takes as known the recurrence, asymptotic form and connection formula of $D_\nu$, and the two moduli of the gamma function. It computes $|\alpha|$ and $|\beta|$ separately. The relations $|\alpha|^2\pm|\beta|^2=1$ are among its results.

**Route 2** uses Cauchy's theorem, Laplace's method and the linear dependence of $\Pi$ on time, which makes the transformed equation first order. It uses no property of $D_\nu$ or $\Gamma$. It computes $|\beta|$ from the branch point and takes $|\alpha|$ from the conservation laws, so it does not need the value of $B$.

### Numbers for the graphene model

Assume $\Delta=$ 15 meV, $v=$ 1.0 × 10⁶ m/s and $g=$ 4 equivalent spin and valley species, with the lower band initially full and the upper band empty. Each mode that passes through $\Pi=0$ leaves an electron–hole pair with probability $|\beta|^2$.

Since $\Pi$ advances at the rate $F$, the number of modes passing per unit time, area and species is $F\,dp_y/(2\pi\hbar)^2$. The pair rate per area is then

$$w=\frac{gF}{(2\pi\hbar)^2}\int_{-\infty}^{\infty} e^{-\pi\lambda}\,dp_y=\frac{g\,F^{3/2}}{4\pi^2\hbar^{3/2}v^{1/2}}\;e^{-\pi E_c/|E|},\qquad E_c=\frac{\Delta^2}{e\hbar v}.$$

For this model $E_c=$ 3420 V/cm, and three choices of field give:

| Field (V/cm) | $\lambda$ at $p_y=0$ | $\lvert\beta\rvert^2$ at $p_y=0$ | $w$ (cm⁻² s⁻¹) |
|---|---|---|---|
| 1000 | 3.42 | 2.17 × 10⁻⁵ | 4.11 × 10¹⁷ |
| 3000 | 1.14 | 0.0279 | 2.75 × 10²¹ |
| 10000 | 0.342 | 0.342 | 2.05 × 10²³ |